# Density, Current and Relativistic Ground States in Electrostatic Fields: a program that tests the result

```python
"""Result under test: with H[v] = H0 + sum_r v_r n_r and no external vector
potential, the ground-state density n alone fixes the ground states carrying it
and F[n] = <H0>, even if they carry current. The current itself is not fixed:
time-reversed partners have equal density and opposite current.

Model: three-site Dirac lattice, four spinor components per site, filled sea.
Energies are in units of m c^2 and currents in units of c.
n_r = psi^dagger psi - 2 (electrons minus positrons), j_r = psi^dagger alpha psi.
j_r is an on-site quantity, not the bond current that carries charge between sites.
b is the strength of an added on-site term, b times the summed tangential j_r. It
copies the form of the continuum coupling to a vector potential but leaves the
hopping phases unchanged, so it is not a gauge-invariant lattice vector potential.
Second part: Dirac 1s state of a hydrogen-like ion, point nucleus, lengths
internally in reduced Compton lengths, gamma = sqrt(1 - (Z alpha)^2).
"""
from itertools import combinations
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import root
from scipy.sparse import csr_matrix, diags
from scipy.sparse.linalg import eigsh

pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]],
                 dtype=complex)
alpha = np.array([np.kron(pauli[0], s) for s in pauli])
beta = np.kron(pauli[2], np.eye(2))
SITES, MODES = 3, 12
hop, wilson = 0.5, 0.3
u_same, u_other, g_current = 0.3, 0.15, 0.05
angles = 2 * np.pi * np.arange(SITES) / SITES
positions = np.column_stack([np.cos(angles), np.sin(angles)])
tangents = np.column_stack([-np.sin(angles), np.cos(angles)])
rng = np.random.default_rng(7)


def site_matrix(block, r, s):
    full = np.zeros((MODES, MODES), dtype=complex)
    full[4 * r:4 * r + 4, 4 * s:4 * s + 4] = block
    return full


h_one = sum(site_matrix(beta, r, r) for r in range(SITES))
for r in range(SITES):
    for s in range(SITES):
        if r != s:
            e = positions[s] - positions[r]
            e = e / np.linalg.norm(e)
            block = -1j * hop * (e[0] * alpha[0] + e[1] * alpha[1])
            h_one = h_one + site_matrix(block - wilson * beta, r, s)
assert np.allclose(h_one, h_one.conj().T)
reversal = np.kron(np.eye(6), 1j * pauli[1])
assert np.allclose(reversal @ h_one.conj() @ reversal.conj().T, h_one)


def fock_operator(matrix, states):
    """Sparse matrix of sum_pq matrix[p,q] a_p^dagger a_q."""
    index = {state: i for i, state in enumerate(states)}
    rows, cols, values = [], [], []
    for p, q in zip(*np.nonzero(np.abs(matrix) > 1e-14)):
        p, q = int(p), int(q)
        for i, state in enumerate(states):
            if not (state >> q) & 1:
                continue
            removed = state ^ (1 << q)
            if (removed >> p) & 1:
                continue
            swaps = (state & ((1 << q) - 1)).bit_count()
            swaps += (removed & ((1 << p) - 1)).bit_count()
            rows.append(index[removed | (1 << p)])
            cols.append(i)
            values.append(matrix[p, q] * (-1) ** swaps)
    size = len(states)
    return csr_matrix((values, (rows, cols)), shape=(size, size), dtype=complex)


class ChargeSector:
    def __init__(self, filled):
        states = [sum(1 << k for k in c)
                  for c in combinations(range(MODES), filled)]
        self.size = len(states)
        self.n = np.array([[((s >> (4 * r)) & 15).bit_count() - 2
                            for s in states] for r in range(SITES)], dtype=float)
        self.kinetic = fock_operator(h_one, states)
        self.j = [[fock_operator(site_matrix(alpha[a], r, r), states)
                   for a in range(2)] for r in range(SITES)]
        repulsion = 0.5 * u_same * np.sum(self.n**2, axis=0)
        magnetic = csr_matrix((self.size, self.size), dtype=complex)
        for r, s in combinations(range(SITES), 2):
            repulsion = repulsion + u_other * self.n[r] * self.n[s]
            for a in range(2):
                magnetic = magnetic - g_current * (self.j[r][a] @ self.j[s][a])
        self.h0 = (self.kinetic + diags(repulsion) + magnetic).tocsr()
        self.jt = [tangents[r, 0] * self.j[r][0] + tangents[r, 1] * self.j[r][1]
                   for r in range(SITES)]
        self.circulation = self.jt[0] + self.jt[1] + self.jt[2]
        self.start = rng.normal(size=self.size) + 1j * rng.normal(size=self.size)

    def hamiltonian(self, v, b=0.0):
        return (self.h0 + diags(np.asarray(v) @ self.n)
                + b * self.circulation).tocsr()

    def density(self, psi):
        return self.n @ np.abs(psi)**2

    def ground(self, v, b=0.0):
        energy, vec = eigsh(self.hamiltonian(v, b), k=1, which="SA",
                            v0=self.start, ncv=40, tol=0)
        psi = vec[:, 0] / np.linalg.norm(vec[:, 0])
        return energy[0], psi

    def lowest(self, v, b=0.0, count=3):
        return eigh(self.hamiltonian(v, b).toarray(),
                    subset_by_index=[0, count - 1])

    def potential_from_density(self, target, b=0.0):
        def mismatch(x):
            psi = self.ground([x[0], x[1], 0.0], b)[1]
            return (self.density(psi) - target)[:2]
        answer = root(mismatch, [0.0, 0.0], options={"xtol": 1e-12, "eps": 1e-6})
        assert np.max(np.abs(mismatch(answer.x))) < 1e-9
        return np.array([answer.x[0], answer.x[1], 0.0])


def mean(operator, psi):
    return np.vdot(psi, operator @ psi).real


odd = ChargeSector(7)

# Fock-space construction against filling of one-particle levels
free_energy = eigh(odd.kinetic.toarray(), eigvals_only=True,
                   subset_by_index=[0, 0])[0]
assert abs(free_energy - np.sum(np.linalg.eigvalsh(h_one)[:7])) < 1e-9

# Kramers doublet: one density, opposite currents
v1 = np.array([0.2, -0.1, -0.1 + 0.05])
v1 = v1 - v1.mean()
levels, vectors = odd.lowest(v1)
assert levels[1] - levels[0] < 1e-9 and levels[2] - levels[1] > 1e-2
doublet = vectors[:, :2]
for r in range(SITES):
    block = doublet.conj().T @ (odd.n[r][:, None] * doublet)
    assert np.allclose(block, block[0, 0] * np.eye(2), atol=1e-9)
    assert abs(np.trace(doublet.conj().T @ (odd.jt[r] @ doublet))) < 1e-9
_, mix = np.linalg.eigh(doublet.conj().T @ (odd.circulation @ doublet))
minus, plus = (doublet @ mix).T
n_minus, n1 = odd.density(minus), odd.density(plus)
j_minus = np.array([mean(op, minus) for op in odd.jt])
j_plus = np.array([mean(op, plus) for op in odd.jt])
assert np.allclose(n_minus, n1, atol=1e-9)
assert np.allclose(j_minus, -j_plus, atol=1e-8) and np.max(np.abs(j_plus)) > 0.01

# The density alone returns the potential, the doublet and F
v_found = odd.potential_from_density(n1)
e_found, vec_found = odd.lowest(v_found)
overlap = np.linalg.svd(doublet.conj().T @ vec_found[:, :2], compute_uv=False)[-1]
f_direct = mean(odd.h0, plus)
f_density = e_found[0] - v_found @ n1
assert abs(overlap - 1) < 1e-8 and abs(f_direct - f_density) < 1e-8
assert np.allclose(v_found - v_found.mean(), v1, atol=1e-6)

# Variational inequalities for unequal densities
v2 = np.array([-0.15, 0.2, -0.05])
e2, psi2 = odd.ground(v2)
n2 = odd.density(psi2)
excess_21 = mean(odd.hamiltonian(v1), psi2) - levels[0]
excess_12 = mean(odd.hamiltonian(v2), plus) - e2
pair_integral = (v1 - v2) @ (n1 - n2)
assert excess_21 > 0 and excess_12 > 0
assert abs(excess_21 + excess_12 + pair_integral) < 1e-9
samples = []
for _ in range(6):
    v = rng.uniform(-0.3, 0.3, SITES)
    energy, psi = odd.ground(v)
    samples.append((v, odd.density(psi)))
    assert energy - v @ n1 < f_density
for (va, na), (vb, nb) in combinations(samples, 2):
    assert (va - vb) @ (na - nb) < 0

# A nondegenerate closed shell has no current
even = ChargeSector(8)
even_levels, even_vectors = even.lowest(v1, count=2)
even_gap = even_levels[1] - even_levels[0]
even_current = max(abs(mean(op, even_vectors[:, 0]))
                   for pair in even.j for op in pair)
assert even_gap > 1e-2 and even_current < 1e-9

# One fixed on-site current term: density fixes a nondegenerate current-carrying state
b_fixed = 0.1
fixed_levels, fixed_vectors = odd.lowest(v1, b_fixed, 2)
fixed_gap = fixed_levels[1] - fixed_levels[0]
fixed_state = fixed_vectors[:, 0]
v_fixed = odd.potential_from_density(odd.density(fixed_state), b_fixed)
fixed_again = odd.lowest(v_fixed, b_fixed, 1)[1][:, 0]
fixed_overlap = abs(np.vdot(fixed_state, fixed_again))
fixed_current = mean(odd.circulation, fixed_state)
assert fixed_gap > 1e-3 and abs(fixed_overlap - 1) < 1e-8
assert abs(fixed_current) > 0.01

# Different on-site current terms: same density, different state and different <H0>
b_values, field_states, field_h0 = [0.1, 0.4], [], []
for b in b_values:
    ev, vec = odd.lowest(np.zeros(SITES), b, 2)
    assert ev[1] - ev[0] > 1e-3
    field_states.append(vec[:, 0])
    field_h0.append(mean(odd.h0, vec[:, 0]))
field_n = [odd.density(psi) for psi in field_states]
field_overlap = abs(np.vdot(*field_states))
assert np.allclose(field_n[0], field_n[1], atol=1e-9)
assert field_overlap < 0.9999 and abs(field_h0[1] - field_h0[0]) > 1e-4

# Hydrogen-like ion: explicit four-component 1s spinor
Z = 80
za = Z * const.fine_structure
gamma = np.sqrt(1 - za**2)
compton = const.hbar / (const.m_e * const.c)


def spinor(x, chi):
    radius = np.linalg.norm(x)
    sigma_r = np.einsum("i,ijk->jk", x / radius, pauli)
    lower = 1j * (1 - gamma) / za * (sigma_r @ chi)
    return radius**(gamma - 1) * np.exp(-za * radius) * np.concatenate([chi, lower])


up, down = np.array([1, 0], complex), np.array([0, 1], complex)
tilted = np.array([np.cos(0.4), np.exp(0.7j) * np.sin(0.4)])
norm = quad(lambda r: 4 * np.pi * r**2
            * np.linalg.norm(spinor(np.array([r, 0, 0]), up))**2, 0, 60,
            epsabs=1e-11, epsrel=1e-10, limit=200)[0]


def density_current(x, chi):
    psi = spinor(x, chi)
    current = np.array([np.vdot(psi, a @ psi).real for a in alpha])
    return np.vdot(psi, psi).real / norm, current / norm


point, step = np.array([0.7, -0.5, 0.9]), 1e-3
h_psi = beta @ spinor(point, tilted) \
    - za / np.linalg.norm(point) * spinor(point, tilted)
for a in range(3):
    d = np.eye(3)[a] * step
    slope = (spinor(point + d, tilted) - spinor(point - d, tilted)) / (2 * step)
    h_psi = h_psi - 1j * alpha[a] @ slope
assert np.linalg.norm(h_psi - gamma * spinor(point, tilted)) < 1e-5
n_tilt, j_tilt = density_current(point, tilted)
spin = np.array([np.vdot(tilted, s @ tilted).real for s in pauli])
assert np.allclose(j_tilt, za * n_tilt * np.cross(spin, point)
                   / np.linalg.norm(point), atol=1e-12)
assert abs(n_tilt - density_current(point, up)[0]) < 1e-12

cosines, weights = np.polynomial.legendre.leggauss(4)


def moment_shell(r):
    total = 0.0
    for mu, weight in zip(cosines, weights):
        x = r * np.array([np.sqrt(1 - mu**2), 0, mu])
        total += weight * x[0] * density_current(x, up)[1][1]
    return -2 * np.pi * r**2 * total


moment = quad(moment_shell, 0, 60, epsabs=1e-10, epsrel=1e-9, limit=200)[0]
assert abs(moment + (1 + 2 * gamma) / 3) < 1e-6
bohr_magneton = const.e * const.hbar / (2 * const.m_e)
r_show = 1e-12
x_show = np.array([r_show / compton, 0, 0])
n_up, j_up = density_current(x_show, up)
n_down, j_down = density_current(x_show, down)
binding = (1 - gamma) * const.m_e * const.c**2


def show(values):
    return "  ".join(f"{x:+.6f}" for x in values)


print("LATTICE MODEL: energies in m c^2, currents in c, densities per site")
print(f"mass energy 1, hopping {hop}, Wilson hopping {wilson}")
print(f"repulsion same site {u_same}, other site {u_other}; current {g_current}")
print(f"many-electron basis size, net charge number 1: {odd.size}")
print("potential v1:", show(v1))
print("three lowest energies for v1:", show(levels))
print("density, partner +:", show(n1))
print("density, partner -:", show(n_minus))
print("tangential current, partner +:", show(j_plus))
print("tangential current, partner -:", show(j_minus))
print("potential recovered from density, mean removed:",
      show(v_found - v_found.mean()))
print(f"smallest overlap of original and recovered doublets: {overlap:.9f}")
print(f"F from the state: {f_direct:.8f}")
print(f"F from the density alone: {f_density:.8f}")
print("potential v2:", show(v2))
print("density for v2:", show(n2))
print(f"ground energy for v2: {e2:.6f}")
print(f"excess energy of state 2 in potential 1: {excess_21:.6f}")
print(f"excess energy of state 1 in potential 2: {excess_12:.6f}")
print(f"sum of (v1-v2)(n1-n2): {pair_integral:.6f}")
print(f"closed shell, net charge number 2: gap {even_gap:.6f}")
print(f"closed shell: largest current component below 1e-9: {even_current < 1e-9}")
print(f"fixed on-site current term b = {b_fixed}: gap {fixed_gap:.6f}")
print(f"fixed b: summed tangential current {fixed_current:.6f}")
print(f"fixed b: overlap of original and recovered states {fixed_overlap:.9f}")
for b, density, value in zip(b_values, field_n, field_h0):
    print(f"v = 0, b = {b}: density {show(density)}; <H0> = {value:.6f}")
print(f"overlap of these two states: {field_overlap:.6f}")
print("HYDROGEN-LIKE MERCURY ION, point nucleus, one-electron Dirac theory")
print(f"Z = {Z}, Z alpha = {za:.6f}, gamma = {gamma:.6f}")
print(f"binding energy: {binding:.5e} J = {binding / const.e / 1e3:.3f} keV")
print(f"radius shown, on the equator: {r_show:.1e} m")
print(f"density, spin up:   {n_up / compton**3:.5e} m^-3")
print(f"density, spin down: {n_down / compton**3:.5e} m^-3")
print(f"azimuthal number current, up:   {j_up[1]*const.c/compton**3:+.5e} m^-2 s^-1")
print(f"azimuthal number current, down: {j_down[1]*const.c/compton**3:+.5e} m^-2 s^-1")
print(f"current/density on equator, spin up: {j_up[1] / n_up:.6f} c")
print(f"magnetic moment, spin up: {moment * bohr_magneton:.5e} J/T"
      f" = {moment:.6f} Bohr magnetons")
print("success")
```

Running it gives:

```
LATTICE MODEL: energies in m c^2, currents in c, densities per site
mass energy 1, hopping 0.5, Wilson hopping 0.3
repulsion same site 0.3, other site 0.15; current 0.05
many-electron basis size, net charge number 1: 792
potential v1: +0.183333  -0.116667  -0.066667
three lowest energies for v1: -6.529758  -6.529758  -5.972460
density, partner +: +0.175272  +0.440027  +0.384701
density, partner -: +0.175272  +0.440027  +0.384701
tangential current, partner +: +0.219303  +0.227091  +0.229140
tangential current, partner -: -0.219303  -0.227091  -0.229140
potential recovered from density, mean removed: +0.183333  -0.116667  -0.066667
smallest overlap of original and recovered doublets: 1.000000000
F from the state: -6.48490805
F from the density alone: -6.48490805
potential v2: -0.150000  +0.200000  -0.050000
density for v2: +0.474852  +0.161779  +0.363369
ground energy for v2: -6.535962
excess energy of state 2 in potential 1: 0.094794
excess energy of state 1 in potential 2: 0.093533
sum of (v1-v2)(n1-n2): -0.188328
closed shell, net charge number 2: gap 0.536180
closed shell: largest current component below 1e-9: True
fixed on-site current term b = 0.1: gap 0.134850
fixed b: summed tangential current -0.942738
fixed b: overlap of original and recovered states 1.000000000
v = 0, b = 0.1: density +0.333333  +0.333333  +0.333333; <H0> = -6.493413
v = 0, b = 0.4: density +0.333333  +0.333333  +0.333333; <H0> = -6.303929
overlap of these two states: 0.978077
HYDROGEN-LIKE MERCURY ION, point nucleus, one-electron Dirac theory
Z = 80, Z alpha = 0.583788, gamma = 0.811906
binding energy: 1.53995e-14 J = 96.116 keV
radius shown, on the equator: 1.0e-12 m
density, spin up:   4.84639e+34 m^-3
density, spin down: 4.84639e+34 m^-3
azimuthal number current, up:   +8.48193e+42 m^-2 s^-1
azimuthal number current, down: -8.48193e+42 m^-2 s^-1
current/density on equator, spin up: 0.583788 c
magnetic moment, spin up: -8.11109e-24 J/T = -0.874604 Bohr magnetons
success
```
